# Ground-state energies of cubic and spherical quantum dots of equal volume: test program

```python
# Result under test: for equal volume and equal effective mass, hard-wall dots obey
#   E_cube / E_sphere = 3 / (4 pi / 3)**(2/3), about 1.1545 (ground states).
# Symbols: L = cube side, R = sphere radius, m = effective mass / electron mass,
#   V0 = barrier height, energies in eV and lengths in nm unless a name says otherwise.
# Material inputs are rough typical values for GaAs dots in Al0.3Ga0.7As.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import gamma

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/(2 m_e), eV nm^2


def moment(shape, p, q, r):
    """Integral of x^p y^q z^r over the unit ball or the cube [-1,1]^3."""
    if p % 2 or q % 2 or r % 2:
        return 0.0
    if shape == "cube":
        return 8.0 / ((p + 1) * (q + 1) * (r + 1))
    s = p + q + r + 3
    angular = 2 * gamma((p + 1) / 2) * gamma((q + 1) / 2) * gamma((r + 1) / 2)
    return angular / gamma(s / 2) / s


def ritz_levels(shape, degree=6, stretch=(1.0, 1.0, 1.0)):
    """Lowest eigenvalues of -Laplacian, zero on the wall, axes stretched."""
    K = degree + 3
    if shape == "cube":
        wall = {t: (-1.0)**(sum(t) // 2) for t in itertools.product((0, 2), repeat=3)}
    else:
        wall = {(0, 0, 0): 1.0, (2, 0, 0): -1.0, (0, 2, 0): -1.0, (0, 0, 2): -1.0}
    powers = [t for t in itertools.product(range(degree + 1), repeat=3)
              if sum(t) <= degree]
    C = np.zeros((len(powers), K, K, K))
    for f, t in enumerate(powers):
        for w, value in wall.items():
            C[f, t[0] + w[0], t[1] + w[1], t[2] + w[2]] += value
    table = np.array([[[moment(shape, p, q, r) for r in range(2 * K - 1)]
                       for q in range(2 * K - 1)] for p in range(2 * K - 1)])
    idx = np.indices((K, K, K)).reshape(3, -1)
    total = idx[:, :, None] + idx[:, None, :]
    gram = table[total[0], total[1], total[2]]
    flat = C.reshape(len(powers), -1)
    overlap = flat @ gram @ flat.T
    kinetic = np.zeros_like(overlap)
    for axis in range(3):
        moved = np.moveaxis(C, axis + 1, -1)
        deriv = np.zeros_like(moved)
        deriv[..., :-1] = moved[..., 1:] * np.arange(1, K)
        d = np.moveaxis(deriv, -1, axis + 1).reshape(len(powers), -1)
        kinetic += d @ gram @ d.T / stretch[axis]**2
    return eigh((kinetic + kinetic.T) / 2, (overlap + overlap.T) / 2,
                eigvals_only=True)[:5]


def sphere_finite(R, V0, m_in, m_out):
    """Ground level from continuity of psi and (1/m) dpsi/dr at r = R."""
    def mismatch(E):
        k = np.sqrt(m_in * E / HB)
        kappa = np.sqrt(m_out * (V0 - E) / HB)
        return (k / np.tan(k * R) - 1 / R) / m_in + (kappa + 1 / R) / m_out
    hard = HB * np.pi**2 / (m_in * R**2)
    return brentq(mismatch, 1e-6, min(hard, V0) * (1 - 1e-9))


def sphere_finite_basis(R, V0, m_in, m_out, size=70):
    """Same level from a radial sine basis; no matching condition is imposed."""
    B = R + 12.0
    x, w = np.polynomial.legendre.leggauss(240)
    n = np.arange(1, size + 1)[:, None] * np.pi / B
    H = np.zeros((size, size))
    for a, b, mass, pot in ((0, R, m_in, 0.0), (R, B, m_out, V0)):
        r = (b - a) / 2 * x + (a + b) / 2
        weight = w * (b - a) / 2
        u = np.sin(n * r)
        slope = n * np.cos(n * r) - u / r
        H += (HB / mass * (slope * weight) @ slope.T + pot * (u * weight) @ u.T) * 2 / B
    return np.linalg.eigvalsh(H)[0]


def cube_finite(L, V0, m, size):
    """Ground level of the true finite cube: V0 everywhere outside the cube."""
    B = L + 20.0
    k = (2 * np.arange(size) + 1) * np.pi / B
    diff, summ = k[:, None] - k[None, :], k[:, None] + k[None, :]
    inside = L / B * (np.sinc(diff * L / (2 * np.pi)) + np.sinc(summ * L / (2 * np.pi)))
    t = HB / m * k**2
    diagonal = t[:, None, None] + t[None, :, None] + t[None, None, :] + V0

    def apply(vector):
        psi = vector.reshape(size, size, size)
        part = psi
        for _ in range(3):
            part = np.tensordot(part, inside, axes=(0, 0))
        return (diagonal * psi - V0 * part).ravel()
    op = LinearOperator((size**3, size**3), matvec=apply, dtype=float)
    start = np.exp(-diagonal / V0).ravel()
    return eigsh(op, k=1, which="SA", v0=start, ncv=50, tol=1e-8,
                 maxiter=5000, return_eigenvectors=False)[0]


# Hard walls: three-dimensional variational levels against the closed forms
ratio = 3 / (4 * np.pi / 3)**(2 / 3)
ball, cube = ritz_levels("ball"), ritz_levels("cube")
x_p = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 5.0)   # first l = 1 root
assert abs(ball[0] / np.pi**2 - 1) < 1e-6
assert abs(cube[0] / (3 * np.pi**2 / 4) - 1) < 1e-4   # truncated polynomial basis
assert np.allclose(ball[1:4], x_p**2, rtol=3e-3)
assert np.allclose(cube[1:4], 2 * 3 * np.pi**2 / 4, rtol=3e-3)
ball_number = ball[0] * moment("ball", 0, 0, 0)**(2 / 3)
cube_number = cube[0] * moment("cube", 0, 0, 0)**(2 / 3)
ritz_ratio = cube_number / ball_number
assert abs(ritz_ratio - ratio) < 2e-4
volume_factor = ratio**-1.5
found = brentq(lambda v: ball_number / v**(2 / 3) - cube_number, 0.5, 1.0)
assert abs(found - volume_factor) < 3e-4

# Worked example
m, m_barrier, V0, L = 0.067, 0.09, 0.25, 15.0
gap, eps_r, T = 1.42, 12.9, 300.0
volume = L**3
R = (3 * volume / (4 * np.pi))**(1 / 3)
E_cube = 3 * np.pi**2 * HB / (m * L**2)
E_sphere = np.pi**2 * HB / (m * R**2)
assert abs(HB / m * cube_number / volume**(2 / 3) / E_cube - 1) < 1e-4
assert abs(HB / m * ball_number / volume**(2 / 3) / E_sphere - 1) < 1e-4

# Finite barrier
Es_fin = sphere_finite(R, V0, m, m)
Es_mass = sphere_finite(R, V0, m, m_barrier)
assert abs(sphere_finite_basis(R, V0, m, m) / Es_fin - 1) < 1e-3
assert abs(sphere_finite_basis(R, V0, m, m_barrier) / Es_mass - 1) < 5e-3  # slope kink
Ec_fin = cube_finite(L, V0, m, 20)
assert abs(cube_finite(L, V0, m, 14) / Ec_fin - 1) < 2e-3
well = brentq(lambda E: np.sqrt(E) * np.sin(np.sqrt(m * E / HB) * L / 2)
              - np.sqrt(V0 - E) * np.cos(np.sqrt(m * E / HB) * L / 2),
              1e-7, E_cube / 3)
assert Es_fin < Ec_fin < 3 * well < E_cube
assert Ec_fin / Es_fin < ratio
decay = np.sqrt(HB / (m * (V0 - Es_fin)))

# Flattening at fixed volume: height is half of the width
aspect = 0.5
wide = aspect**(-1 / 3)
stretch = (wide, wide, aspect * wide)
flat_box = E_cube * (2 / stretch[0]**2 + 1 / stretch[2]**2) / 3
flat_ritz = ritz_levels("cube", stretch=stretch)[0] / cube[0]
assert abs(flat_ritz * E_cube / flat_box - 1) < 1e-3
oblate = ritz_levels("ball", degree=8, stretch=stretch)[0]
assert abs(ritz_levels("ball", degree=6, stretch=stretch)[0] / oblate - 1) < 2e-3
flat_ball = E_sphere * oblate / np.pi**2
assert flat_box > E_cube and flat_ball > E_sphere

# Non-parabolic band: E (1 + alpha E) = parabolic energy
alpha = (1 - m)**2 / gap
Es_np, Ec_np = [(-1 + np.sqrt(1 + 4 * alpha * E)) / (2 * alpha)
                for E in (E_sphere, E_cube)]

# Electron-hole attraction, both in the hard-wall spherical ground state
def charge(r):
    return r - np.sin(2 * np.pi * r) / (2 * np.pi)
J = quad(lambda r: 2 * 2 * np.sin(np.pi * r)**2 * charge(r) / r, 0, 1)[0]
J_field = 1 + quad(lambda r: (charge(r) / r)**2, 0, 1)[0]
assert abs(J - J_field) < 1e-8
coulomb_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # eV nm
E_eh = J * coulomb_nm / (eps_r * R)
kT = const.k * T / const.e
spacing = E_sphere * (x_p**2 / np.pi**2 - 1)

print(f"Closed-form ratio E_cube/E_sphere: {ratio:.6f}")
print(f"Ratio from 3D variational calculation: {ritz_ratio:.6f}")
print(f"Cube excess: {100 * (ratio - 1):.2f} %")
print(f"L/R at equal volume: {(4 * np.pi / 3)**(1 / 3):.5f}")
print(f"Sphere volume factor giving cube energy: {volume_factor:.4f}")
print(f"Sphere radius factor giving cube energy: {ratio**-0.5:.4f}")
print(f"hbar^2/(2 m_e): {HB:.6f} eV nm^2")
print(f"Input effective mass: {m:.3f} m_e")
print(f"Input cube side L: {L:.1f} nm")
print(f"Common volume: {volume:.0f} nm^3")
print(f"Sphere radius R: {R:.3f} nm")
print(f"Hard-wall cube energy: {1e3 * E_cube:.2f} meV")
print(f"Hard-wall sphere energy: {1e3 * E_sphere:.2f} meV")
print(f"Hard-wall difference: {1e3 * (E_cube - E_sphere):.2f} meV")
print(f"Input barrier height: {V0:.2f} eV")
print(f"Decay length in barrier (sphere): {decay:.2f} nm")
print(f"Finite-barrier cube energy: {1e3 * Ec_fin:.1f} meV")
print(f"Separable-well upper bound for cube: {3e3 * well:.1f} meV")
print(f"Finite-barrier sphere energy: {1e3 * Es_fin:.1f} meV")
print(f"Finite-barrier cube excess: {100 * (Ec_fin / Es_fin - 1):.1f} %")
print(f"Cube energy lowered by leakage: {100 * (1 - Ec_fin / E_cube):.0f} %")
print(f"Sphere energy lowered by leakage: {100 * (1 - Es_fin / E_sphere):.0f} %")
print(f"Input barrier mass: {m_barrier:.3f} m_e")
print(f"Finite-barrier sphere with barrier mass: {1e3 * Es_mass:.1f} meV")
print(f"Input height/width of flattened dots: {aspect:.2f}")
print(f"Flattened box width: {L * stretch[0]:.2f} nm")
print(f"Flattened box height: {L * stretch[2]:.2f} nm")
print(f"Flattened box energy (hard wall): {1e3 * flat_box:.1f} meV")
print(f"Flattened spheroid energy (hard wall): {1e3 * flat_ball:.1f} meV")
print(f"Box rise on flattening: {100 * (flat_box / E_cube - 1):.1f} %")
print(f"Spheroid rise on flattening: {100 * (flat_ball / E_sphere - 1):.1f} %")
print(f"Flattened box excess over spheroid: {100 * (flat_box / flat_ball - 1):.1f} %")
print(f"Input band gap: {gap:.2f} eV")
print(f"Non-parabolicity alpha: {alpha:.3f} 1/eV")
print(f"Non-parabolic cube energy: {1e3 * Ec_np:.1f} meV")
print(f"Non-parabolic sphere energy: {1e3 * Es_np:.1f} meV")
print(f"Non-parabolic cube excess: {100 * (Ec_np / Es_np - 1):.1f} %")
print(f"Input relative permittivity: {eps_r:.1f}")
print(f"Electron-hole integral (units of 1/R): {J:.4f}")
print(f"Electron-hole attraction in sphere: {1e3 * E_eh:.1f} meV")
print(f"Input temperature: {T:.0f} K")
print(f"Thermal energy kT: {1e3 * kT:.1f} meV")
print(f"First l=1 root of sphere: {x_p:.4f}")
print(f"Hard-wall sphere first level spacing: {1e3 * spacing:.1f} meV")
print("checks complete")
```

It prints:

```
Closed-form ratio E_cube/E_sphere: 1.154504
Ratio from 3D variational calculation: 1.154504
Cube excess: 15.45 %
L/R at equal volume: 1.61199
Sphere volume factor giving cube energy: 0.8061
Sphere radius factor giving cube energy: 0.9307
hbar^2/(2 m_e): 0.038100 eV nm^2
Input effective mass: 0.067 m_e
Input cube side L: 15.0 nm
Common volume: 3375 nm^3
Sphere radius R: 9.305 nm
Hard-wall cube energy: 74.83 meV
Hard-wall sphere energy: 64.82 meV
Hard-wall difference: 10.01 meV
Input barrier height: 0.25 eV
Decay length in barrier (sphere): 1.68 nm
Finite-barrier cube energy: 51.5 meV
Separable-well upper bound for cube: 51.7 meV
Finite-barrier sphere energy: 47.5 meV
Finite-barrier cube excess: 8.4 %
Cube energy lowered by leakage: 31 %
Sphere energy lowered by leakage: 27 %
Input barrier mass: 0.090 m_e
Finite-barrier sphere with barrier mass: 45.1 meV
Input height/width of flattened dots: 0.50
Flattened box width: 18.90 nm
Flattened box height: 9.45 nm
Flattened box energy (hard wall): 94.3 meV
Flattened spheroid energy (hard wall): 80.1 meV
Box rise on flattening: 26.0 %
Spheroid rise on flattening: 23.5 %
Flattened box excess over spheroid: 17.8 %
Input band gap: 1.42 eV
Non-parabolicity alpha: 0.613 1/eV
Non-parabolic cube energy: 71.7 meV
Non-parabolic sphere energy: 62.4 meV
Non-parabolic cube excess: 14.8 %
Input relative permittivity: 12.9
Electron-hole integral (units of 1/R): 1.7861
Electron-hole attraction in sphere: 21.4 meV
Input temperature: 300 K
Thermal energy kT: 25.9 meV
First l=1 root of sphere: 4.4934
Hard-wall sphere first level spacing: 67.8 meV
checks complete
```
